# Why self-trapped holes give beta-Ga2O3 its broad ultraviolet luminescence

**Question.** Beta-Ga2O3 has an absorption edge deep in the ultraviolet, yet its ultraviolet luminescence lies more than 1 eV lower and is several tenths of an eV wide. How can recombination of an electron with a hole in an otherwise perfect crystal lose so much energy, and why is the line so broad?

**Answer.**

## The mechanism

The upper valence band is built mainly from oxygen 2p orbitals and is very flat. In a band that is narrow in every direction, a hole gives up little band energy by staying on one oxygen site, and there it can pull the surrounding ions into a distorted arrangement that lowers its energy. If the gain exceeds the cost, the hole traps itself, with no defect needed.

An electron later recombines with this hole. The wait may be long, but the transition itself is too quick for the ions to move. The photon has lost energy twice. The hole had already given up its trapping energy, and the distortion, which has no purpose once the hole is gone, stays behind as strain energy to be turned into vibrations. The ions also vibrate about the distorted arrangement, and since the transition energy depends steeply on their positions, the line is broad.

## The energy of a trapped hole

Take a simple cubic lattice of sites with nearest-neighbour hopping \(t\). Hole energy is counted downward into the valence band, so a free hole has its lowest energy at \(-6t\). In the algebra \(\hbar=1\).

Each site carries one harmonic coordinate \(x_i\) with stiffness \(K\), and a hole on that site feels the energy \(-gx_i\). Write \(\phi_i=gx_i\) for the lowering of the site's hole level. A hole confined to one site has energy \(K\phi^2/(2g^2)-\phi\), which is lowest at \(\phi=g^2/K\), with value \(-g^2/(2K)\equiv-E_R\). Hence \(K/(2g^2)=1/(4E_R)\), and the total energy for slowly moving ions is

\[
W(\phi)=\varepsilon_0(\phi)+\sum_i\frac{\phi_i^2}{4E_R},
\]

where \(\varepsilon_0\) is the lowest hole level in the distorted lattice. First-order perturbation theory gives \(\partial\varepsilon_0/\partial\phi_i=-n_i\), with \(n_i\) the hole probability on site \(i\). Setting \(\partial W/\partial\phi_i=0\) gives

\[
\phi_i=2E_Rn_i,\qquad
E_L=\sum_i\frac{\phi_i^2}{4E_R}=E_R\sum_i n_i^2 .
\]

\(E_L\) is the strain energy. The self-trapping energy is the gain over a free hole in the lattice at rest, \(E_{ST}=-6t-W_{\min}\).

## The photon energy

Let \(E_g\) be the gap of the lattice at rest. Relative to the undistorted crystal without carriers, the energies before and after recombination are

\[
E_{\text{before}}=E_g-E_{ST},\qquad E_{\text{after}}=E_L ,
\]

with the electron at the conduction edge. The ions have not moved, so

\[
\boxed{E_{ph}=E_g-E_{ST}-E_L}
\]

Inserting \(E_{ST}=-6t-\varepsilon_0-E_L\) gives the equivalent form \(E_{ph}=E_g+6t+\varepsilon_0\). The electron falls into a level that the distortion has lifted out of the valence band. Within this model, neither form assumes that the hole sits on a single site.

## When does the hole trap itself?

For \(t\ll E_R\), let the central site have level \(-\phi_0\). Its six neighbours lie higher by about \(\phi_0\), so second-order perturbation theory gives \(\varepsilon_0=-\phi_0-6t^2/\phi_0\). At \(\phi_0=2E_R\),

\[
W=E_R-2E_R-\frac{6t^2}{2E_R}=-E_R-\frac{3t^2}{E_R}.
\]

Hopping changes the best \(\phi_0\) by order \(t^2/E_R\). Because \(W\) was stationary at \(t=0\), this changes \(W\) in order \(t^4/E_R^3\), as do the small distortions of the neighbours. Therefore

\[
E_{ST}=E_R+\frac{3t^2}{E_R}-6t+O\!\left(\frac{t^4}{E_R^3}\right).
\]

Each neighbour has probability \((t/2E_R)^2\), so \(n_0=1-3t^2/(2E_R^2)\). To second order \(\sum_i n_i^2=n_0^2=1-3t^2/E_R^2\), and

\[
E_L=E_R-\frac{3t^2}{E_R}.
\]

The second-order terms cancel in the sum:

\[
E_{ph}=E_g-2E_R+6t+O\!\left(\frac{t^4}{E_R^3}\right).
\]

Trapping is favourable when \(E_{ST}>0\), that is, when \(E_R^2-6tE_R+3t^2>0\). The root within reach of the expansion gives \(E_R>(3+\sqrt6)\,t\approx5.45\,t\). Relaxing the full lattice model from a hole on one site places the threshold between \(5.3\,t\) and \(5.6\,t\): the localized state lies above the free hole at the first value and below it at the second.

In the opposite limit the hole spreads evenly over all \(N\) sites of the lattice. Then \(n_i=1/N\), both \(E_L\) and \(E_{ST}\) vanish as \(1/N\), and the photon energy returns to \(E_g\). This also describes absorption, which starts from the undistorted lattice and creates band holes. Absorption therefore begins near the gap while emission does not.

## The width

Let \(w\) be the vibrational quantum of every site. Near the minimum write \(\phi_i=2E_Rn_i+\xi_i\) and keep the hole density fixed. The initial and final vibrational Hamiltonians then differ by

\[
H_i-H_f=E_{ph}-\sum_i n_i\xi_i .
\]

For an initial vibrational state \(|i\rangle\) of energy \(E_i\), \((E_i-H_f)|i\rangle=(H_i-H_f)|i\rangle\). The first two moments of the line are therefore thermal averages of \(H_i-H_f\) and its square. The mean is \(E_{ph}\). For the variance, the mean potential energy of a harmonic mode is half its total energy:

\[
\frac{\langle\xi_i^2\rangle}{4E_R}=\frac w4\coth\frac{w}{2kT}
\;\Rightarrow\;
\langle\xi_i^2\rangle=E_Rw\coth\frac{w}{2kT}.
\]

The sites vibrate independently, so

\[
\boxed{\sigma^2=\sum_i n_i^2\langle\xi_i^2\rangle=E_L\,w\coth\frac{w}{2kT}}
\]

The strain energy that shifts the line also broadens it. At low temperature \(\sigma^2\to E_Lw\), from zero-point motion; for \(kT\gg w\), \(\sigma^2\to2E_LkT\).

The mean number of quanta left behind is \(S=E_L/w\), the Huang–Rhys factor. At 0 K the line without vibrational quanta has a weight equal to the squared overlap of two oscillator ground states. In dimensionless coordinates displaced by \(d\), this is \(e^{-d^2/2}\). The strain energy \(wd^2/2=Sw\) gives \(d^2=2S\), so the weight is \(e^{-S}\). For large \(S\) the envelope is nearly Gaussian, with full width at half maximum \(2\sqrt{2\ln2}\,\sigma\approx2.355\,\sigma\).

## Numbers

Take \(E_g=4.9\) eV, \(E_R=1.0\) eV, \(t=0.08\) eV and \(w=0.05\) eV. With a site spacing of 3 angstrom, this hopping corresponds to a hole mass of 5.3 electron masses. The trapping threshold is 0.44 eV, well below \(E_R\). The expansion gives

\[
E_{ST}=1.0+0.0192-0.48=0.539\ \text{eV}.
\]

The relaxed lattice has \(E_{ST}=0.539\) eV and \(E_L=0.980\) eV, with 99% of the hole on one site. Thus

\[
E_{ph}=4.9-0.539-0.980=3.38\ \text{eV},
\]

or 367 nm, against 253 nm for the gap. Almost two thirds of the 1.52 eV shift is strain energy. Direct minimization of \(W\) gives the same photon energy.

The Huang–Rhys factor is \(0.980/0.05=19.6\), and the zero-phonon weight at 10 K is about \(3\times10^{-9}\), so no sharp line should be visible. At 300 K, \(\sigma=0.256\) eV and the full width is \(2.355\times0.256=0.60\) eV; at 10 K it is 0.52 eV. Diagonalizing the displaced oscillators gives 0.60 eV at 300 K as well. Most of the width is thus already present as zero-point motion.

The electron behaves differently. Its mass of 0.28 electron masses gives a hopping of 1.5 eV on the same lattice, which would require \(E_R>8.2\) eV. Given the hole's coupling of 1.0 eV, it spreads over the lattice even when started on one site.

## Why free holes do not dominate

In equilibrium at low hole density there is one trapped state per site, so the ratio of free to trapped holes is

\[
\frac{p_{\text{free}}}{p_{\text{trapped}}}
=\left\langle e^{-E_k/kT}\right\rangle_k e^{-E_{ST}/kT},
\]

with \(E_k\) measured from the free-hole edge and equal vibrational factors assumed. At 300 K this is \(4\times10^{-12}\). Edge emission is then negligible unless free holes recombine faster by a comparable factor, or recombine before they trap.

The barrier to trapping is at most 0.026 eV in this model, a bound found by distorting a single site. It applies to a lattice that starts at rest. The bound is about \(kT\) at 300 K, so the barrier does not prevent trapping there. At 10 K thermal activation over such a barrier could be slow, but the vibrational quantum of 0.05 eV is larger than the barrier, so zero-point motion may still carry the hole past it. The capture rate is not calculated here.

## The model beside the real crystal

Measured ultraviolet luminescence of beta-Ga2O3 peaks at roughly 3.4 eV. The parameters were chosen in that regime, so the agreement shows that the mechanism is consistent and does not predict the peak. The result is sensitive to \(E_R\): with \(E_g\) and \(t\) fixed, raising \(E_R\) by 0.1 eV lowers the photon energy by 0.2 eV.

Of the simplifications whose effect is estimated here, the lattice at rest matters most for the Stokes shift. Vibrations lower the energy of a free hole by an estimated 0.12 eV at 0 K and by 0.16 to 0.21 eV at 300 K, where the larger value treats the ions as static. These are second-order estimates for a strongly coupled hole and are therefore rough: in a self-consistent single-site treatment with static ions, the free-hole level at 300 K becomes a resonance roughly 0.2 eV wide whose peak lies only about 0.14 eV lower. Together these estimates move the room-temperature edge to 4.7 to 4.8 eV and reduce the shift measured from it to 1.3 to 1.4 eV, leaving the emission energy unchanged. The trapping energy relative to the free hole falls by the same amount, which with the larger estimate raises the free-hole ratio to about \(10^{-8}\), still very small. Vibrations also round the absorption edge, so the model does not imply a sharp one.

The estimated corrections to the emission itself are smaller:

- With a static permittivity of 10.5, a hydrogenic electron bound to the hole would lower the photon energy by about 0.035 eV. A free thermal electron would instead raise it, on average by about 0.04 eV if its attraction to the hole is ignored, and by less otherwise, because the attraction favours recombination of slow electrons.
- If the dipole matrix element is constant, the cubic photon-energy factor in the emission rate moves the peak up by 0.06 eV. The line is also slightly skewed, which puts its peak 0.02 eV above the mean, so at 300 K the model's peak lies near 3.45 eV.
- Hoppings of 0.16, 0.04 and 0.04 eV along the three axes, with the same sum as before, raise \(E_{ST}\) by 0.01 eV but change the photon energy by less than 0.0001 eV (the printed 0.0001 eV is mostly an effect of the small periodic cell). To second order the photon energy depends on the sum of the hoppings alone. This holds at a fixed sum; one light direction is not a small correction. With 0.04 eV along two axes, \(E_{ST}\) falls to 0.21 eV for a hopping of 0.4 eV along the third and to 0.03 eV for 0.6 eV, a mass of 0.7 electron masses.
- In a harmonic treatment, letting the hole density respond to the vibrations changes the 300 K width by less than 0.01 eV. Random sampling of the displacements about the fixed-density minimum, with the hole level recomputed each time, reproduces the width within its statistical error of a few per cent, which is too coarse to resolve this change.

The model band is \(12t\approx1\) eV wide, whereas the full oxygen 2p valence band is several eV wide and its hole masses depend on direction, so \(t\) and \(E_R\) are effective parameters and the model does not establish that the real hole traps. The real crystal also has inequivalent oxygen sites, long-range polar coupling and an absorption edge that depends on polarization. These are outside the model, and their effect on the emission is not estimated here. Most of the values quoted are in the numerical output below.

## Table of computed values

```
Gap of lattice at rest (input): 4.90 eV
One-site relaxation energy E_R (input): 1.00 eV
Hole hopping t (input): 0.080 eV
Vibrational quantum w (input): 0.050 eV
Temperature (input): 300 K
Electron mass (input): 0.28 m_e
Static permittivity (input): 10.5
Site spacing (input): 3.0 angstrom
Thermal energy kT: 0.0259 eV
Hole band mass: 5.29 m_e
Localization cost 6t: 0.480 eV
Threshold E_R for hole trapping, series: 0.4360 eV
Electron hopping: 1.512 eV
Threshold E_R for electron: 8.24 eV
Hole weight on central site: 0.9900
Self-trapping energy E_ST: 0.5394 eV
E_ST from series: 0.5392 eV
E_ST from infinite-lattice Green function: 0.5394 eV
Strain energy E_L: 0.9802 eV
Zero-phonon energy gap - E_ST: 4.3606 eV
Mean photon energy: 3.3804 eV
Photon energy by direct minimization: 3.3804 eV
Photon energy from series: 3.3800 eV
Shift below gap: 1.5196 eV
Emission wavelength: 366.8 nm
Gap wavelength: 253.0 nm
Series error ratio on halving t: 16.89
Huang-Rhys factor S: 19.60
Zero-phonon weight at 10 K: 3.06e-09
Standard deviation at 300 K: 0.2561 eV
Standard deviation by sampling, 300 K: 0.263 eV
FWHM at 10 K: 0.521 eV
FWHM at 300 K: 0.603 eV
FWHM from oscillator states, 300 K: 0.601 eV
Entry barrier, upper bound: 0.0259 eV
Free/trapped hole ratio, 300 K: 3.8e-12
Same ratio with dressed free hole: 1.4e-08
Neglected effects:
Free-hole dressing, 0 K, second order: 0.117 eV
Free-hole dressing, 300 K, static estimate: 0.211 eV
Electron-hole binding, hydrogenic: 0.035 eV
Electron orbit radius: 19.8 angstrom
Mean thermal electron energy: 0.039 eV
Peak shift from cubic photon factor: 0.057 eV
E_ST change, anisotropic hopping: 0.0096 eV
Photon change, anisotropic hopping: 0.0001 eV
FWHM with softened modes, 300 K: 0.608 eV
Zero-point energy change of trapped state: -0.00051 eV
```
